# Where fourfold boron stops increasing in a soda borosilicate glass: a program that tests the result

```python
# Result under test: in the Yun-Dell-Bray model of Na2O-B2O3-SiO2 glass,
# the fourfold-boron fraction N4 rises as N4 = R and stops at
# R = 1/2 + K/16 (for K <= 8), which is 0.625 for K = 2.
# R = Na2O/B2O3 and K = SiO2/B2O3 (molar); N4 = BO4 units / boron atoms;
# NBO = non-bridging oxygen. Amounts are per mole of B2O3.
import numpy as np
from scipy.constants import R as GAS_CONSTANT
from scipy.optimize import linprog, brentq
from scipy.special import gammaln, logsumexp


def group_table(si_per_boron=4.0):
    """Rows: groups. Columns: Na2O, B2O3, SiO2, BO4 units, NBO."""
    s = si_per_boron
    return np.array([
        [0.0, 0.5, 0.0, 0.0, 0.0],                       # trigonal boron oxide
        [1.0, 2.0, 0.0, 2.0, 0.0],                       # diborate
        [0.5, 0.5, s, 1.0, 0.0],                         # reedmergnerite
        [0.0, 0.0, 1.0, 0.0, 0.0],                       # silica
        [0.5 + 3*s/16, 0.5, s, 1.0, 3*s/8],              # same, NBO loaded
        [1.0, 0.0, 1.0, 0.0, 2.0],                       # metasilicate
        [2.0, 1.0, 0.0, 0.0, 4.0]])                      # pyroborate


def largest_n4(K, R=None, s=4.0):
    """Largest N4 over all mixtures of groups; soda is free if R is None."""
    g = group_table(s)
    rows, rhs = [g[:, 1], g[:, 2]], [1.0, K]
    if R is not None:
        rows.append(g[:, 0])
        rhs.append(R)
    res = linprog(-g[:, 3]/2, A_eq=np.array(rows), b_eq=rhs, method="highs")
    assert res.success, res.message
    return -res.fun


def soda_range_at_maximum(K, s=4.0):
    """Least and greatest soda content compatible with the largest N4."""
    g = group_table(s)
    top = largest_n4(K, s=s)
    limits = []
    for sign in (1, -1):
        res = linprog(sign*g[:, 0], A_eq=g[:, 1:3].T, b_eq=[1.0, K],
                      A_ub=[-g[:, 3]/2], b_ub=[-top + 1e-10], method="highs")
        assert res.success, res.message
        limits.append(sign*res.fun)
    return top, limits[0], limits[1]


def model_n4(R, K):
    """Derived piecewise law for K <= 8."""
    top = 0.5 + K/16
    if R <= top:
        return R
    if R <= 0.5 + K/4:
        return top
    return (8 + K)/12*(1 - R/(2 + K))


# Oxygen count: oxide formula against bonds in the listed polyhedra
for soda, boria, silica, bo4, nbo in group_table():
    oxygen_oxides = soda + 3*boria + 2*silica
    oxygen_bonds = (4*bo4 + 3*(2*boria - bo4) + 4*silica + nbo)/2
    assert abs(oxygen_oxides - oxygen_bonds) < 1e-12

# Position and height of the maximum, and end of the plateau
for K_test in (1.0, 2.0, 4.0, 6.0, 8.0):
    top, first, last = soda_range_at_maximum(K_test)
    assert abs(top - (0.5 + K_test/16)) < 1e-6
    assert abs(first - (0.5 + K_test/16)) < 1e-6
    assert abs(last - (0.5 + K_test/4)) < 1e-6

# Above K = 8 the boron itself runs out, so the law must change
top12, first12, _ = soda_range_at_maximum(12.0)
assert abs(top12 - 1) < 1e-6 and abs(first12 - 1) < 1e-6
assert 0.5 + 12/16 > top12 + 0.1

# Whole curve for K = 2: rise, plateau, and no recovery at high soda
K = 2.0
for R_test in np.linspace(0.05, 3.9, 78):
    best = largest_n4(K, R_test)
    if R_test <= 1.0:
        assert abs(best - model_n4(R_test, K)) < 1e-6
    else:
        assert best < 0.625 - 1e-4
        assert model_n4(R_test, K) <= best + 1e-6

# Falling branch: balances plus equal-proportion destruction of both groups
g4 = group_table()[[1, 4, 6, 5]]
for K_test in (2.0, 4.0):
    diborate_0, loaded_0 = (1 - K_test/8)/2, K_test/4
    for R_test in (0.5 + K_test/4 + 0.2, 2.0, 3.0):
        matrix = np.vstack([g4[:, :3].T, [loaded_0, -diborate_0, 0, 0]])
        amounts = np.linalg.solve(matrix, [R_test, 1.0, K_test, 0.0])
        assert amounts.min() > -1e-12
        assert abs(amounts @ g4[:, 3]/2 - model_n4(R_test, K_test)) < 1e-10

# Causal role of silica: a smaller silicon demand must move the stop
top_s3, first_s3, _ = soda_range_at_maximum(K, s=3.0)
assert abs(top_s3 - (0.5 + K/12)) < 1e-6
assert abs(first_s3 - top_s3) < 1e-6

# Group amounts at the maximum from the three oxide balances
R_stop = soda_range_at_maximum(K)[1]
g3 = group_table()[[1, 2, 3]]
diborate, reedmergnerite, free_silica = np.linalg.solve(
    g3[:, :3].T, [R_stop, 1.0, K])
assert abs(diborate - 0.375) < 1e-6
assert abs(reedmergnerite - 0.5) < 1e-6
assert abs(free_silica) < 1e-5

# Thermal rounding: sodium shares BO4 sites and NBO sites (ideal mixing)
bo4_sites, nbo_sites = 0.5 + K/16, 3*K/16      # per boron atom


def thermal_n4(R, energy, temperature):
    """energy: J/mol by which a BO4 site is favoured over an NBO site."""
    w = np.exp(energy/(GAS_CONSTANT*temperature))

    def balance(x):
        return (R - x)*(nbo_sites - x) - w*x*(bo4_sites - R + x)
    x = brentq(balance, max(0.0, R - bo4_sites), min(R, nbo_sites),
               xtol=1e-14)
    return R - x


def canonical_n4(R, energy, temperature, borons=8000):
    """Explicit sum over all distributions of sodium on the two site kinds."""
    a, b = round(bo4_sites*borons), round(nbo_sites*borons)
    sodium = round(R*borons)
    n = np.arange(max(0, sodium - b), min(a, sodium) + 1)

    def log_choose(total, part):
        return (gammaln(total + 1) - gammaln(part + 1)
                - gammaln(total - part + 1))
    logs = (log_choose(a, n) + log_choose(b, sodium - n)
            + n*energy/(GAS_CONSTANT*temperature))
    return float(np.sum(n*np.exp(logs - logsumexp(logs)))/borons)


energy, temperature = 30e3, 800.0              # rough typical values
for R_test in (0.5, 0.625, 0.75, 0.9):
    assert abs(thermal_n4(R_test, energy, temperature)
               - canonical_n4(R_test, energy, temperature)) < 1e-3
assert abs(thermal_n4(0.625, energy, 100.0) - 0.625) < 1e-6
assert (thermal_n4(0.5, energy, temperature)
        < thermal_n4(0.625, energy, temperature)
        < thermal_n4(0.75, energy, temperature) < 0.625)

# Composition of the example glass
mass_na, mass_b, mass_si, mass_o = 22.990, 10.81, 28.085, 15.999   # g/mol
molar_mass = np.array([2*mass_na + mass_o, 2*mass_b + 3*mass_o,
                       mass_si + 2*mass_o])
moles = np.array([R_stop, 1.0, K])
mol_percent = 100*moles/moles.sum()
wt_percent = 100*moles*molar_mass/(moles @ molar_mass)

# Composition errors in a real melt
soda_loss = 0.02                               # fraction evaporated, rough
alumina = 0.5                                  # mol per 100 mol glass, rough
n4_after_loss = largest_n4(K, R_stop*(1 - soda_loss))
alumina_shift = alumina/mol_percent[1]         # one Na2O per Al2O3

print(f"K = SiO2/B2O3: {K:.3f} (mol/mol)")
print(f"R where N4 stops increasing: {R_stop:.4f} (mol/mol)")
print(f"largest N4: {largest_n4(K):.4f} (fraction of boron)")
print(f"R where plateau ends: {soda_range_at_maximum(K)[2]:.4f} (mol/mol)")
print(f"soda added after diborate stage: {R_stop - 0.5:.4f} mol per mol B2O3")
print(f"diborate Na2B4O7 at the stop: {diborate:.4f} mol per mol B2O3")
print(f"reedmergnerite NaBSi4O10: {reedmergnerite:.4f} mol per mol B2O3")
print(f"silica left over: {abs(free_silica):.4f} mol per mol B2O3")
for name, mol, wt in zip(("Na2O", "B2O3", "SiO2"), mol_percent, wt_percent):
    print(f"{name} at the stop: {mol:.2f} mol%, {wt:.2f} wt%")
print("model curve, K = 2:")
for R_show in (0.25, 0.5, 0.625, 0.75, 1.0, 2.0, 3.0):
    n4 = model_n4(R_show, K)
    line = f"  R = {R_show:.3f}: N4 = {n4:.4f}"
    if R_show <= 1.0:
        line += f", NBO per Si = {2*(R_show - n4)/K:.4f}"
    print(line)
print(f"stop if 3 Si per B were enough: R = {first_s3:.4f} (mol/mol)")
print(f"K = 12: largest N4 = {top12:.4f}, reached at R = {first12:.4f}")
print(f"thermal estimate: energy {energy/1e3:.0f} kJ/mol, "
      f"temperature {temperature:.0f} K")
for R_show in (0.5, 0.625, 0.75, 0.9):
    print(f"  R = {R_show:.3f}: thermal N4 = "
          f"{thermal_n4(R_show, energy, temperature):.4f}")
for e_show in (20e3, 40e3):
    print(f"  R = 0.625, energy {e_show/1e3:.0f} kJ/mol: thermal N4 = "
          f"{thermal_n4(0.625, e_show, temperature):.4f}")
print(f"soda loss assumed: {100*soda_loss:.1f} % of Na2O")
print(f"  N4 after this loss: {n4_after_loss:.4f}")
print(f"alumina pick-up assumed: {alumina:.2f} mol per 100 mol glass")
print(f"  upward shift of the stop in R: {alumina_shift:.4f} (mol/mol)")
print(f"  shifted stop: R = {R_stop + alumina_shift:.4f} (mol/mol)")
print("all tests passed")
```

Output:

```
K = SiO2/B2O3: 2.000 (mol/mol)
R where N4 stops increasing: 0.6250 (mol/mol)
largest N4: 0.6250 (fraction of boron)
R where plateau ends: 1.0000 (mol/mol)
soda added after diborate stage: 0.1250 mol per mol B2O3
diborate Na2B4O7 at the stop: 0.3750 mol per mol B2O3
reedmergnerite NaBSi4O10: 0.5000 mol per mol B2O3
silica left over: 0.0000 mol per mol B2O3
Na2O at the stop: 17.24 mol%, 16.95 wt%
B2O3 at the stop: 27.59 mol%, 30.46 wt%
SiO2 at the stop: 55.17 mol%, 52.58 wt%
model curve, K = 2:
  R = 0.250: N4 = 0.2500, NBO per Si = 0.0000
  R = 0.500: N4 = 0.5000, NBO per Si = 0.0000
  R = 0.625: N4 = 0.6250, NBO per Si = 0.0000
  R = 0.750: N4 = 0.6250, NBO per Si = 0.1250
  R = 1.000: N4 = 0.6250, NBO per Si = 0.3750
  R = 2.000: N4 = 0.4167
  R = 3.000: N4 = 0.2083
stop if 3 Si per B were enough: R = 0.6667 (mol/mol)
K = 12: largest N4 = 1.0000, reached at R = 1.0000
thermal estimate: energy 30 kJ/mol, temperature 800 K
  R = 0.500: thermal N4 = 0.4861
  R = 0.625: thermal N4 = 0.5792
  R = 0.750: thermal N4 = 0.6133
  R = 0.900: thermal N4 = 0.6226
  R = 0.625, energy 20 kJ/mol: thermal N4 = 0.5376
  R = 0.625, energy 40 kJ/mol: thermal N4 = 0.6022
soda loss assumed: 2.0 % of Na2O
  N4 after this loss: 0.6125
alumina pick-up assumed: 0.50 mol per 100 mol glass
  upward shift of the stop in R: 0.0181 (mol/mol)
  shifted stop: R = 0.6431 (mol/mol)
all tests passed
```
